# Why more silicon tetrachloride can turn growth into etching: a program that tests the result

```python
"""
Result under test: a feed of SiCl4 (mole fraction x) and H2 (1-x), brought to
equilibrium with excess solid silicon at total pressure P, deposits silicon
for x < x* and etches it for x > x*, where
    a = sqrt(KA/KB)/4,   (a^2/KB) y^2 + (1+3a) y = P,   u = a^2 y/KB,
    x* = (u + a)/(u + 1 + 2a),   y = partial pressure of H2 at crossover.
KA: SiCl4 + 2 H2 = Si + 4 HCl      (bar)
KB: SiCl4 + Si = 2 SiCl2           (bar)
KT: SiCl4 + H2 = SiHCl3 + HCl      (dimensionless, optional extension)
A constant set to None removes the corresponding product from the gas.
All constants are round model parameters, not data for silicon.
The independent road is minimization of the total Gibbs energy (units of RT).
"""
import numpy as np
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize_scalar

# Columns: SiCl4, SiCl2, SiHCl3, HCl, H2, solid Si; rows: Si, Cl, H.
ELEMENTS = np.array([[1, 1, 1, 0, 0, 1],
                     [4, 2, 3, 1, 0, 0],
                     [0, 0, 1, 1, 2, 0]], dtype=float)
SOLID_POOL = 2.0  # moles of silicon available per mole of feed


def equilibrium(x, P, KA, KB=None, KT=None):
    """Gas amounts and solid change per mole of feed, by Gibbs minimization."""
    g_hcl = -np.log(KA) / 4
    g_sicl2 = -np.log(KB) / 2 if KB else 0.0
    g_sihcl3 = -np.log(KT) - g_hcl if KT else 0.0
    standard = np.array([0.0, g_sicl2, g_sihcl3, g_hcl, 0.0, 0.0])
    s = 0.1 * min(x, 1 - x)
    b = s if KB else 0.0
    c = s if KT else 0.0
    start = np.array([x - s - b - c, 2 * b, c, 4 * s + c,
                      1 - x - 2 * s - c, SOLID_POOL + s - b])
    active = start > 0
    n = start[active]
    g0 = standard[active]
    directions = null_space(ELEMENTS[:, active])

    def potentials(m):
        mu = g0.copy()
        mu[:-1] += np.log(m[:-1] * P / m[:-1].sum())
        return mu

    def energy(m):
        return m @ potentials(m)

    for _ in range(500):
        curvature = np.zeros((len(n), len(n)))
        curvature[:-1, :-1] = np.diag(1 / n[:-1]) - 1 / n[:-1].sum()
        gradient = directions.T @ potentials(n)
        hessian = directions.T @ curvature @ directions
        step = -directions @ np.linalg.solve(hessian, gradient)
        if np.max(np.abs(step)) < 1e-11:
            break
        t = 1.0
        while np.min(n + t * step) <= 0:
            t /= 2
        while energy(n + t * step) > energy(n) + 1e-14:
            t /= 2
        n = n + t * step
    else:
        raise RuntimeError("Gibbs minimization did not converge")
    full = np.zeros(6)
    full[active] = n
    return full[:5], full[5] - SOLID_POOL


def growth(x, P, KA, KB=None, KT=None):
    return equilibrium(x, P, KA, KB, KT)[1]


def gibbs_crossover(P, KA, KB=None, KT=None):
    return brentq(lambda x: growth(x, P, KA, KB, KT), 0.02, 0.98, xtol=1e-11)


def formula_crossover(P, KA, KB):
    a = np.sqrt(KA / KB) / 4
    q = a * a / KB
    y = (-(1 + 3 * a) + np.sqrt((1 + 3 * a)**2 + 4 * q * P)) / (2 * q)
    u = q * y
    return (u + a) / (u + 1 + 2 * a), np.array([u * y, a * y, 2 * a * y, y])


def gas_only_activity(x, P, KA, KB):
    """Silicon activity of the feed equilibrated without any solid."""
    K = np.sqrt(KA * KB)

    def mismatch(e):
        return (np.log(4 * e**3 * P)
                - np.log(K * (x - e) * (1 - x - e) * (1 + e)))
    e = brentq(mismatch, 1e-12, min(x, 1 - x) * (1 - 1e-12), xtol=1e-15)
    return e * e * P / ((1 + e) * KB * (x - e))


KA, KB, P = 0.04, 0.09, 1.0
x_star, p_star = formula_crossover(P, KA, KB)
x_gibbs = gibbs_crossover(P, KA, KB)

# Closed form against Gibbs minimization, for different constants and pressures.
for ka, kb, pressure in [(KA, KB, P), (0.1, 0.03, 1.0), (0.02, 0.3, 0.2),
                         (0.3, 0.1, 5.0)]:
    assert abs(gibbs_crossover(pressure, ka, kb)
               - formula_crossover(pressure, ka, kb)[0]) < 1e-7

# Partial pressures at the crossover.
gas, _ = equilibrium(x_gibbs, P, KA, KB)
p_gibbs = (gas * P / gas.sum())[[0, 1, 3, 4]]
assert np.allclose(p_gibbs, p_star, atol=1e-7)

# Silicon balance and a single change of sign over the whole feed range.
grid = np.linspace(0.01, 0.99, 99)
curve = []
ratios = []
for x in grid:
    gas, solid = equilibrium(x, P, KA, KB)
    assert abs(solid - (gas[3] / 4 - gas[1] / 2)) < 1e-9
    curve.append(solid)
    ratios.append(gas[3] / gas[1])
curve = np.array(curve)
assert np.all(curve[grid < x_star] > 0) and np.all(curve[grid > x_star] < 0)
assert np.all(np.diff(ratios) < 0)

# Cause: with the dichloride removed, growth persists at every feed fraction.
no_dichloride = np.array([growth(x, P, KA) for x in grid])
assert np.all(no_dichloride > 0)

# Driving force of the gas before it meets the solid.
activity = [gas_only_activity(f * x_star, P, KA, KB) for f in (0.8, 1.0, 1.2)]
assert activity[0] > 1 > activity[2] and abs(activity[1] - 1) < 1e-7

# Pressure dependence and its lower and upper limits.
pressures = [0.1, 1.0, 10.0]
x_pressure = [gibbs_crossover(q, KA, KB) for q in pressures]
a = np.sqrt(KA / KB) / 4
x_low = a / (1 + 2 * a)
assert np.all(np.diff(x_pressure) > 0)
assert abs(gibbs_crossover(1e-3, KA, KB) - x_low) < 1e-3
assert formula_crossover(1e8, KA, KB)[0] > 0.999
x_test = 0.3
growth_pressure = [growth(x_test, q, KA, KB) for q in (1.0, 10.0)]
assert growth_pressure[0] < 0 < growth_pressure[1]

# Stability of the dichloride moves the crossover.
kb_values = [0.01, 0.09, 0.3]
x_kb = [gibbs_crossover(P, KA, kb) for kb in kb_values]
assert np.all(np.diff(x_kb) < 0)

# Maximum of the growth curve, and the dilute yield.
best = minimize_scalar(lambda x: -growth(x, P, KA, KB),
                       bounds=(0.002, x_star), method="bounded",
                       options={"xatol": 1e-7})
x_max, growth_max = best.x, -best.fun
assert 0.002 < x_max < x_star and growth_max >= curve.max() - 1e-10
yield_dilute = growth(0.001, P, KA, KB) / 0.001
assert 0.95 < yield_dilute < 1

# Trichlorosilane: it shifts the crossover and can cause one by itself.
KT_small, KT_large = 0.1, 0.3
x_both = gibbs_crossover(P, KA, KB, KT_small)
gas, _ = equilibrium(x_both, P, KA, KB, KT_small)
assert abs(gas[3] - 2 * gas[1] - gas[2]) < 1e-8 and x_both < x_star
assert KA / KT_small**2 > P
assert all(growth(x, P, KA, None, KT_small) > 0 for x in grid)
x_tri = gibbs_crossover(P, KA, None, KT_large)
gas, _ = equilibrium(x_tri, P, KA, None, KT_large)
p4_tri = gas[0] * P / gas.sum()
assert abs(p4_tri - KA / KT_large**2) < 1e-6

print(f"K_A = {KA:.2f} bar, K_B = {KB:.2f} bar, P = {P:.1f} bar")
print(f"a = {a:.5f} (dimensionless)")
print(f"a^2/K_B = {a * a / KB:.5f} 1/bar; 1+3a = {1 + 3 * a:.5f}")
print(f"u at crossover = {p_star[0] / p_star[3]:.5f} (dimensionless)")
print(f"x* from closed form = {x_star:.6f} (mole fraction)")
print(f"x* from Gibbs minimization = {x_gibbs:.6f} (mole fraction)")
for name, value in zip(("SiCl4", "SiCl2", "HCl", "H2"), p_star):
    print(f"crossover partial pressure of {name} = {value:.5f} bar")
print("Net solid change, mol Si per mol feed (positive = growth):")
for x in (0.02, 0.05, 0.10, 0.20, 0.30, 0.50):
    gas, solid = equilibrium(x, P, KA, KB)
    print(f"x = {x:.2f}: HCl/4 = {gas[3] / 4:.5f}, "
          f"SiCl2/2 = {gas[1] / 2:.5f}, net = {solid:+.5f}")
print(f"maximum growth at x = {x_max:.4f} (mole fraction)")
print(f"maximum growth = {growth_max:.5f} mol Si per mol feed")
print(f"deposited share of feed Si at x = 0.001: {yield_dilute:.4f}")
print(f"no dichloride, x = 0.50: net = {growth(0.5, P, KA):+.5f} mol/mol")
for f, value in zip((0.8, 1.0, 1.2), activity):
    print(f"gas-only Si activity at x = {f:.1f} x*: {value:.4f}")
print(f"low-pressure limit of x* = {x_low:.5f} (mole fraction)")
for q, value in zip(pressures, x_pressure):
    print(f"P = {q:.1f} bar: x* = {value:.5f} (mole fraction)")
for q, value in zip((1.0, 10.0), growth_pressure):
    print(f"x = {x_test:.2f}, P = {q:.1f} bar: net = {value:+.5f} mol/mol")
for kb, value in zip(kb_values, x_kb):
    print(f"K_B = {kb:.2f} bar, P = 1 bar: x* = {value:.5f}")
print(f"with SiHCl3, K_T = {KT_small:.1f}: x* = {x_both:.5f}")
print(f"no SiCl2, K_T = {KT_small:.1f}: K_A/K_T^2 = "
      f"{KA / KT_small**2:.3f} bar, above P, no crossover")
print(f"no SiCl2, K_T = {KT_large:.1f}: x* = {x_tri:.5f}, "
      f"p(SiCl4) = {p4_tri:.5f} bar")
print("verified")
```

Running it gives:

```
K_A = 0.04 bar, K_B = 0.09 bar, P = 1.0 bar
a = 0.16667 (dimensionless)
a^2/K_B = 0.30864 1/bar; 1+3a = 1.50000
u at crossover = 0.18335 (dimensionless)
x* from closed form = 0.230778 (mole fraction)
x* from Gibbs minimization = 0.230778 (mole fraction)
crossover partial pressure of SiCl4 = 0.10892 bar
crossover partial pressure of SiCl2 = 0.09901 bar
crossover partial pressure of HCl = 0.19802 bar
crossover partial pressure of H2 = 0.59405 bar
Net solid change, mol Si per mol feed (positive = growth):
x = 0.02: HCl/4 = 0.01620, SiCl2/2 = 0.00332, net = +0.01287
x = 0.05: HCl/4 = 0.03058, SiCl2/2 = 0.01263, net = +0.01796
x = 0.10: HCl/4 = 0.04279, SiCl2/2 = 0.02698, net = +0.01581
x = 0.20: HCl/4 = 0.05331, SiCl2/2 = 0.04918, net = +0.00413
x = 0.30: HCl/4 = 0.05708, SiCl2/2 = 0.06674, net = -0.00966
x = 0.50: HCl/4 = 0.05552, SiCl2/2 = 0.09511, net = -0.03958
maximum growth at x = 0.0579 (mole fraction)
maximum growth = 0.01809 mol Si per mol feed
deposited share of feed Si at x = 0.001: 0.9765
no dichloride, x = 0.50: net = +0.05739 mol/mol
gas-only Si activity at x = 0.8 x*: 1.1927
gas-only Si activity at x = 1.0 x*: 1.0000
gas-only Si activity at x = 1.2 x*: 0.8596
low-pressure limit of x* = 0.12500 (mole fraction)
P = 0.1 bar: x* = 0.13812 (mole fraction)
P = 1.0 bar: x* = 0.23078 (mole fraction)
P = 10.0 bar: x* = 0.53213 (mole fraction)
x = 0.30, P = 1.0 bar: net = -0.00966 mol/mol
x = 0.30, P = 10.0 bar: net = +0.01149 mol/mol
K_B = 0.01 bar, P = 1 bar: x* = 0.74593
K_B = 0.09 bar, P = 1 bar: x* = 0.23078
K_B = 0.30 bar, P = 1 bar: x* = 0.09363
with SiHCl3, K_T = 0.1: x* = 0.19115
no SiCl2, K_T = 0.1: K_A/K_T^2 = 4.000 bar, above P, no crossover
no SiCl2, K_T = 0.3: x* = 0.61418, p(SiCl4) = 0.44444 bar
verified
```
